# Aluminium spiking depth from silicon dissolution

## Statement

An aluminium line of width $w$ and thickness $h$ crosses a contact window to silicon and runs away from it in both directions. During an isothermal sinter of duration $t$, silicon dissolves at the contact and diffuses along the two arms with diffusivity $D$. The volume of silicon crystal that the arms draw out of the contact is

$$V=4\sqrt{\frac{Dt}{\pi}}\;w\,h\,S\,\frac{\rho_{\rm Al}}{\rho_{\rm Si}}. \tag{1}$$

Here $S$ is the solubility of silicon in aluminium as a mass fraction, and $\rho_{\rm Al}$ and $\rho_{\rm Si}$ are the mass densities of the metal and of crystalline silicon.

The metal lying directly over the contact, of length $a$ along the line, dissolves the further volume

$$V_0=a\,w\,h\,S\,\frac{\rho_{\rm Al}}{\rho_{\rm Si}}. \tag{2}$$

If the silicon is removed through vertical-walled pits of equal depth and total area $A_{\rm p}$, the pit depth is

$$d=\frac{V+V_0}{A_{\rm p}}, \tag{3}$$

of which $V/A_{\rm p}$ is due to the arms. Two shallower depths serve for comparison, with $A_{\rm c}=aw$ the contact area:

- Uniform removal of the same volume over the whole contact gives $d_{\rm u}=(V+V_0)/A_{\rm c}$.
- Local dissolution, in which the metal over the contact is the sole sink, gives $d_0=V_0/A_{\rm c}=hS\rho_{\rm Al}/\rho_{\rm Si}$ when spread over the whole contact.

The pit depth exceeds the local depth by the factor

$$\frac{d}{d_0}=\left(1+\frac{4}{a}\sqrt{\frac{Dt}{\pi}}\right)\frac{A_{\rm c}}{A_{\rm p}}. \tag{4}$$

A junction at depth $x_{\rm j}$ below the original silicon surface is crossed when $d>x_{\rm j}$.

## Premises

1. **Geometry.** The line is straight and has the constant cross-section $wh$. The contact spans its full width. Each arm begins at a contact edge, $x=0$, and extends to infinity. Arms of finite length are treated in Step 6.
2. **Transport.** The silicon concentration in an arm depends on $x$ and $t$ alone and obeys Fick's laws with constant $D$. No silicon passes through the top, bottom or side faces of an arm, and none precipitates.
3. **Initial state.** The aluminium contains no silicon at $t=0$.
4. **Saturation at the contact.** For $t>0$ the metal over the contact is saturated throughout. The density of saturated metal is taken as $\rho_{\rm Al}$, so its silicon content, as mass per volume, is $c_{\rm s}=S\rho_{\rm Al}$.
5. **Source.** All dissolved silicon comes from the crystal under the contact. Silicon held in the metal that fills the pits is not counted, and filling the pits leaves the cross-section of the line unchanged.
6. **Pit shape.** The pits have vertical walls, equal depth and total area $A_{\rm p}\le A_{\rm c}$. The contact surface between them does not recede.

## Proof

### Step 1: concentration in one arm

Let $c(x,t)$ be the mass of silicon per volume of metal. Premises 1 to 4 give

$$\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2},\qquad c(0,t)=c_{\rm s},\qquad c(x,0)=0,\qquad c(\infty,t)=0.$$

The data contain no length, so a solution is sought in the form $c=c_{\rm s}f(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Differentiation gives

$$\frac{\partial c}{\partial t}=-\frac{c_{\rm s}\,\eta}{2t}f'(\eta),\qquad D\frac{\partial^2c}{\partial x^2}=\frac{c_{\rm s}}{4t}f''(\eta).$$

Equating the two yields $f''=-2\eta f'$, whence $f'=-Ke^{-\eta^2}$ with a constant $K$. The conditions $f(0)=1$ and $f(\infty)=0$ require

$$K\int_0^\infty e^{-\eta^2}\,d\eta=1,\qquad K=\frac{2}{\sqrt\pi}.$$

Therefore

$$c(x,t)=c_{\rm s}\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right). \tag{5}$$

This is the bounded solution of the half-line problem, which is unique.

### Step 2: silicon taken up by one arm

The mass of silicon in one arm is the integral of (5) over its volume:

$$M_1=wh\int_0^\infty c\,dx=2wh\,c_{\rm s}\sqrt{Dt}\int_0^\infty\mathrm{erfc}(\eta)\,d\eta.$$

Integration by parts, with $\eta\,\mathrm{erfc}(\eta)$ vanishing at both limits, gives

$$\int_0^\infty\mathrm{erfc}(\eta)\,d\eta=\frac{2}{\sqrt\pi}\int_0^\infty\eta e^{-\eta^2}\,d\eta=\frac{1}{\sqrt\pi}.$$

Hence

$$M_1=2wh\,c_{\rm s}\sqrt{\frac{Dt}{\pi}}. \tag{6}$$

The flux entering at the contact edge provides a second route. From (5),

$$J(0,t)=-D\left.\frac{\partial c}{\partial x}\right|_{x=0}=c_{\rm s}\sqrt{\frac{D}{\pi t}}, \tag{7}$$

and integration of $wh\,J(0,t')$ from $t'=0$ to $t$ returns (6). An arm thus holds as much silicon as a fully saturated piece of line of length $2\sqrt{Dt/\pi}$.

### Step 3: volume removed from the crystal

The two arms are alike and together hold $2M_1$. By Premise 5 this mass has left the crystal, where it occupied the volume $2M_1/\rho_{\rm Si}$. Inserting (6) and $c_{\rm s}=S\rho_{\rm Al}$ gives

$$V=\frac{2M_1}{\rho_{\rm Si}}=4\sqrt{\frac{Dt}{\pi}}\;wh\,S\,\frac{\rho_{\rm Al}}{\rho_{\rm Si}},$$

which is (1). The numerical coefficient of $\sqrt{Dt}$ is $4/\sqrt\pi$ = 2.26. Rounding it to 2 gives the shorter estimate $2\sqrt{Dt}\,whS\rho_{\rm Al}/\rho_{\rm Si}$, which equals $V$ multiplied by $\sqrt\pi/2$ = 0.886.

### Step 4: metal over the contact

The metal over the contact has volume $awh$ and, by Premise 4, holds the silicon mass $awh\,S\rho_{\rm Al}$. Division by $\rho_{\rm Si}$ gives (2). Division of (2) by $A_{\rm c}=aw$ gives the local depth $d_0=hS\rho_{\rm Al}/\rho_{\rm Si}$, which does not depend on time or on the contact size.

### Step 5: depth of the pits

Pits with vertical walls, total area $A_{\rm p}$ and common depth $d$ have the volume $A_{\rm p}d$. Setting this equal to the removed volume $V+V_0$ gives (3). From (1) and (2),

$$\frac{V}{V_0}=\frac{4}{a}\sqrt{\frac{Dt}{\pi}},$$

so that

$$\frac{d}{d_0}=\frac{V+V_0}{V_0}\,\frac{A_{\rm c}}{A_{\rm p}}$$

is (4). The first factor expresses the sink provided by the arms. The second expresses the concentration of the attack on part of the contact. $\blacksquare$

### Step 6: arms of finite length

Let each arm end at $x=L$ in a face that silicon cannot cross. Reflection of (5) at the two ends gives

$$c=c_{\rm s}\sum_{n=0}^{\infty}(-1)^n\left[\mathrm{erfc}\frac{2nL+x}{2\sqrt{Dt}}+\mathrm{erfc}\frac{2(n+1)L-x}{2\sqrt{Dt}}\right].$$

Each term obeys the diffusion equation. At $x=0$ the sum telescopes to 1. At $x=L$ the slopes of the two terms in each bracket cancel. For $0<x\le L$ every term vanishes as $t\to0$. All conditions are therefore met, and the flux at the contact edge is

$$J_L(0,t)=c_{\rm s}\sqrt{\frac{D}{\pi t}}\left[1+2\sum_{n=1}^{\infty}(-1)^n e^{-n^2L^2/(Dt)}\right].$$

The sum alternates in sign, starts with a negative term, and has terms of decreasing magnitude. The bracket therefore lies between $1-2e^{-L^2/(Dt)}$ and 1. Since $e^{-L^2/(Dt')}$ increases with $t'$, the lower bound at the final time $t$ also holds at all earlier times. Integration over time then bounds the volume $V_L$ drawn out by two finite arms:

$$\left(1-2e^{-L^2/(Dt)}\right)V<V_L<V. \tag{8}$$

## Consequences

**Time to reach the junction.** With (1) and (2), equation (3) reads

$$d(t)=\frac{whS\rho_{\rm Al}}{A_{\rm p}\rho_{\rm Si}}\left(a+4\sqrt{\frac{Dt}{\pi}}\right).$$

This increases with $t$ at fixed $A_{\rm p}$. Setting $d=x_{\rm j}$ and solving for the time gives

$$t_{\rm j}=\frac{\pi}{16D}\left(\frac{x_{\rm j}A_{\rm p}\rho_{\rm Si}}{whS\rho_{\rm Al}}-a\right)^2, \tag{9}$$

provided the expression in parentheses is positive.

**Critical pit area.** At a given time the pits reach beyond the junction if their total area is smaller than

$$A^*=\frac{V+V_0}{x_{\rm j}}. \tag{10}$$

When $A^*<A_{\rm c}$, uniform removal stops short of the junction, while removal confined to an area below $A^*$ crosses it.

**Silicon already in the metal.** Let the aluminium start with a uniform silicon mass fraction $S_0\le S$, again at density $\rho_{\rm Al}$. The difference $c-S_0\rho_{\rm Al}$ obeys the problem of Step 1 with the boundary value $(S-S_0)\rho_{\rm Al}$. The silicon taken from the crystal is therefore given by (1) and (2) with $S$ replaced by $S-S_0$. It vanishes for $S_0=S$.

**Contact at the end of a line.** With one arm instead of two, the coefficient 4 in (1) becomes 2.

## Numerical illustration

A model aluminium line is sintered at 500 °C over a junction at $x_{\rm j}$ = 0.3 µm. The temperature enters through $D$ and $S$. All parameters in the following table are assumed values for the model.

| Assumed parameter | Value |
|---|---|
| Sinter time $t$ | 1800 s |
| Diffusivity $D$ | 10⁻⁸ cm²/s |
| Solubility $S$, mass fraction | 0.008 |
| Density $\rho_{\rm Al}$ | 2700 kg/m³ |
| Density $\rho_{\rm Si}$ | 2300 kg/m³ |
| Line width $w$ | 2 µm |
| Line thickness $h$ | 0.5 µm |
| Contact length $a$ | 2 µm |
| Arm length $L$ | 200 µm |
| Pitted fraction $A_{\rm p}/A_{\rm c}$ | 0.1 |

The diffusion length is $\sqrt{Dt}$ = 42.4 µm. For the finite arms, $2e^{-L^2/(Dt)}$ = 4.47 × 10⁻¹⁰, so by (8) the volume drawn out differs from (1) by less than this fraction.

Equation (1) gives $V$ = 0.899 µm³, and (2) gives $V_0$ = 0.0188 µm³. With $A_{\rm c}$ = 4.00 µm² and $A_{\rm p}$ = 0.400 µm², the three depths are:

| Manner of removal | Depth (µm) |
|---|---|
| Local dissolution, $d_0$ | 0.00470 |
| Both arms and local metal, uniform over the contact, $d_{\rm u}$ | 0.229 |
| Both arms and local metal, through pits, $d$ | 2.29 |

Local dissolution and uniform removal both stop above the junction. The pits pass through it, reaching 7.65 times the junction depth and 489 times the local depth. By (10), the junction is crossed for any total pit area below 3.06 µm², which is 76.5 % of the contact. By (9), the assumed pits reach the junction after 22.8 s of the 1800 s sinter.